Choosing the Gaussian broadening width for interface-trap conductance spectra

**The situation**

A small ac voltage on the gate of a metal–oxide–semiconductor capacitor in depletion makes electrons enter and leave traps at the interface. Capture takes time, so the trapped charge lags behind the voltage and the capacitor shows a conductance. Plotted as conductance over angular frequency against the logarithm of frequency, it forms a peak. The peak of a real device can be broader than that of a uniform interface, because fixed charge makes the band bending vary from place to place.

Electronic-structure programs offer a Gaussian broadening width for densities of states and spectra, which may be chosen merely to give a smooth curve. When a calculated or assumed trap density is turned into a conductance spectrum, a Gaussian width appears again, but now it is a physical quantity: the spread of the surface potential. The questions are on which axis the Gaussian acts, how wide it must be, and what a measured peak says about it.

**Assumptions and conventions**

The semiconductor is n-type, and the traps exchange electrons with the conduction band alone. Their density D, per area and energy, and their capture coefficient c are constant over the energies sampled. The surface consists of patches, each wide compared with the depletion layer. All patches share one small ac surface potential. The static band bending is Gaussian with standard deviation s, in volts, and

σ = s/(kT/q).

D is in cm⁻² eV⁻¹, so qD is a capacitance per area. The capture time at the mean bending is τ = 1/(c n_s), with n_s the surface electron density there. It is not the average of the patch times.

**One level, then a continuum**

A level with occupancy f obeys

df/dt = c n_s (1 − f) − e f.

In equilibrium the two terms cancel, so the emission rate is e = (1/τ)(1 − f₀)/f₀. A small potential δψ changes n_s by the factor 1 + δu, with δu = qδψ/kT, while e stays fixed because the level moves with the band edge. To first order,

dδf/dt = (1 − f₀)δu/τ − (1/τ + e)δf.

The bracket is (1/τ)[1 + (1 − f₀)/f₀] = 1/(τf₀). For a time dependence exp(iωt), multiplication by τf₀ gives

δf = f₀(1 − f₀) δu/(1 + iωτf₀).

Time integration of the nonlinear rate equation, for f₀ = 0.3, ωτ = 3 and a drive amplitude of 0.001 in δu, agreed with this to within one part in 10⁴.

From here on f denotes the equilibrium occupancy. The trap current is iω times the trapped charge, so the admittance per area is

Y = iωqD ∫ f(1 − f)/(1 + iωτf) dE/kT.

The Fermi function satisfies df/dE = −f(1 − f)/kT. Changing the variable to f turns the limits into 0 and 1:

Y = iωqD ∫₀¹ df/(1 + iωτf) = (qD/τ) ln(1 + iωτ).

The real part of the logarithm is ½ ln(1 + ω²τ²). With x = ln ωτ, a uniform interface therefore has

G_p/ω = qD g(x),  g(x) = ½ e^(−x) ln(1 + e^(2x)).

**Where the Gaussian acts**

Let v be the local deviation of the surface potential in units of kT/q, positive where electrons gather. The local electron density is n_s e^v, the local capture time is τe^(−v), and x is replaced by x − v. Under a common ac potential the patch admittances add, so

G_p/ω = qD F(x),  F(x) = ∫ g(x − v) N(v; 0, σ²) dv,

where N is the normal density. This is a convolution on the ln ω axis. An explicit sum over trap levels and patches matched it to within one part in 10⁶ at every frequency of the example below.

Broadening D(E) on the energy axis is a different operation. A constant D convolved with a normalized Gaussian is unchanged, and so is the conductance peak, whatever the energy broadening. The potential fluctuation widens the peak because it changes the capture time. The two widths must therefore not be interchanged or added in quadrature.

**What the peak is made of**

Before the integration over f, each level contributes the real part of i/(1 + iy), with y = ωτf:

y/(1 + y²) = 1/(y + 1/y) = ½ sech(ln y).

Here ln y = x − ℓ with ℓ = −ln f. Since f runs uniformly from 0 to 1, df becomes e^(−ℓ)dℓ with ℓ > 0:

g(x) = ∫₀^∞ ½ sech(x − ℓ) e^(−ℓ) dℓ.

The spectrum is thus a Debye peak convolved with a unit exponential and with a Gaussian. Areas multiply and, after normalization, means and variances add. For the Debye part, substitute t = e^(2x)/(1 + e^(2x)):

∫ sech x e^(rx) dx = ∫₀¹ t^((r−1)/2) (1 − t)^(−(r+1)/2) dt = Γ((1 + r)/2) Γ((1 − r)/2) = π/cos(πr/2).

At r = 0 the integral is π, so ½ sech has area π/2. Expanding 1/cos(πr/2) = 1 + π²r²/8 + … gives mean 0 and variance π²/4. The exponential has mean 1 and variance 1. Hence F has

area π/2,  mean 1,  variance Σ² = 1 + π²/4 + σ² = 3.467 + σ².

The area does not depend on σ, so the integral of G_p/ω over ln ω, divided by πq/2, gives D without any knowledge of the fluctuation.

The same decomposition shows that the peak can be read without ambiguity. The logarithm of sech x has second derivative −sech²x, that of the exponential is linear on its half-line, and that of the Gaussian is a downward parabola. All three are log-concave, and a convolution of log-concave functions is log-concave. F is also analytic and falls to zero at both ends, so it has no flat stretch: it has one maximum and one half-height point on each side.

**Narrow and wide limits**

For σ = 0, set the derivative of ln(1 + y²)/(2y), now with y = ωτ, to zero:

1/(1 + y²) − ln(1 + y²)/(2y²) = 0.

The root is y = 1.980. Inserting the condition back gives the height y/(1 + y²) = 0.4024.

For large σ the Gaussian dominates, and to leading order

height ≈ (π/2)/(√(2π) Σ),  full width at half height ≈ 2.355 Σ in ln ω.

The peak approaches the mean x = 1, that is ωτ = e = 2.718. At σ = 4, Σ = 4.41 gives a height of 0.142 and a width of 4.51 decades; the full calculation gives 0.143 and 4.48. Between the limits one uses computed values:

σ = 0: ω_pτ = 1.980, height 0.4024, width 1.457 decades
σ = 1: 2.222, 0.3259, 1.879
σ = 2: 2.426, 0.2370, 2.661
σ = 3: 2.535, 0.1797, 3.545
σ = 4: 2.596, 0.1428, 4.477

On a grid of step 0.01 from σ = 0 to 5 the width rose at every step. This is a numerical finding on that range, and it is what lets the width determine σ.

**Recovering the three quantities**

1. Remove the insulator. The measured admittance Y_m = G_m + iωC_m is that of C_ox in series with Y_p, the admittance of the interface and the depletion layer, so

Y_p = iωC_ox Y_m/(iωC_ox − Y_m).

Multiply above and below by −G_m − iω(C_ox − C_m), the conjugate of the denominator. In the numerator, the imaginary part of (G_m + iωC_m)(−G_m − iω(C_ox − C_m)) is −ωG_mC_ox. The prefactor iωC_ox turns this into the real number ω²C_ox²G_m. Therefore

G_p/ω = ωC_ox²G_m/[G_m² + ω²(C_ox − C_m)²].

2. Read the peak height H, its angular frequency ω_p and its full width at half height.

3. Find σ from the width. A width below 1.457 decades lies outside the model: over the computed range of σ, the Gaussian fluctuation only widens the peak.

4. With the height h and position x_p of F at that σ, compute

D = H/(qh),  τ = e^(x_p)/ω_p,  s = σkT/q.

The order matters, because h and x_p both depend on σ.

**A germanium example**

The example is n-type germanium with 10¹⁶ cm⁻³ donors under 8 nm of Al₂O₃, at 200 K, where kT = 17.235 meV. The mean band bending is 0.16 eV, so n_s = 10¹⁶ exp(−160/17.235) = 9.29 × 10¹¹ cm⁻³. With a cross-section of 10⁻¹⁵ cm² and a thermal speed of 2.787 × 10⁷ cm/s, τ = 38.61 μs. The other inputs are D = 5.00 × 10¹¹ cm⁻² eV⁻¹ and s = 30.0 mV, or σ = 1.741.

The synthetic spectrum came from the explicit sum over levels and patches, at 51 frequencies from 20 Hz to 2 MHz. A polynomial of degree eight, fitted to the logarithm of the points above 30% of the maximum, gave H = 20.565 nF/cm², a peak frequency of 9.831 kHz and a width of 2.445 decades. This width belongs to σ = 1.741, h = 0.2567 and x_p = 0.8690. Hence

D = 20.565 × 10⁻⁹/(1.602 × 10⁻¹⁹ × 0.2567) = 5.00 × 10¹¹ cm⁻² eV⁻¹,

τ = e^0.8690/(2π × 9831 s⁻¹) = 38.6 μs,

s = 1.741 × 17.235 mV = 30.0 mV.

The inputs return because the spectrum obeys the model; this checks the inversion, not the model. Noise-free round trips at σ = 1, 1.74 and 3 on a wider sweep also returned all three inputs within 2%.

Leaving the broadening out, with σ = 0, gives D = 3.19 × 10¹¹ cm⁻² eV⁻¹ and τ = 32.1 μs, which are 36% and 17% below the inputs. The density suffers more because the fluctuation lowers the peak strongly and moves it little.

The area inside the sweep gives D = 4.84 × 10¹¹ cm⁻² eV⁻¹, 3.2% low, and the missing tails account for this. Far above the peak g ≈ xe^(−x), and far below it g ≈ ½e^x. Averaging the tail areas over the Gaussian gives

e^(−x₂ + σ²/2)(x₂ + 1 − σ²)  and  ½e^(x₁ + σ²/2),

with x₁ = −5.33 and x₂ = 6.18 at the ends of the sweep. These are 0.039 and 0.011, or 2.5% and 0.7% of π/2.

With 1% random noise on each point, the standard deviations of this polynomial read-out were 0.3% for D, 3.2% for τ and 0.6% for σ. The time is the least certain because it is read from the position of the maximum, and the top is flat. A Gaussian peak with the same width, 5.63 in ln ω, has fallen by only 1% at a distance 5.63 × √(0.01/(4 ln 2)) = 0.34 from its centre; smoothing over many points brings the scatter well below this. The weakness belongs to the read-out, not to the spectrum: for a least-squares fit of F to all 51 points, which uses the flanks, linear error propagation gives about 0.2% for D, 0.3% for τ and 0.2% for σ, provided the model holds there.

**How to set the width**

Apply the Gaussian on the ln ω axis with standard deviation σ. On an axis in decades, divide by 2.303; here that gives 0.756. If the setting expects a full width at half height, enter 2.355σ, here 4.10 in ln ω. Do not enter the full width of the measured peak, 5.63, which already contains the Debye and exponential parts. If s is fixed while the temperature changes, σ varies as 1/T.

A small σ is poorly determined. The Gaussian is even in σ, so the width starts as W₀ + bσ², and an error δW becomes δσ = δW/(2bσ). To find b, expand F to order σ², which gives F = g + ½σ²g″. The peak height changes by ½σ²g″(x₀), with x₀ the peak of g, so a half-height point at x moves by ½σ²[½g″(x₀) − g″(x)]/g′(x). Here g′ = −g + ½ sech x and g″ = g − ½ sech x (1 + tanh x), which is −0.239 at the peak. The half-height points of g, at ωτ = 0.440 and 12.62, move by −0.60σ² and +0.67σ². The width thus grows by 1.27σ² in ln ω, or b ≈ 0.55 decade. At σ = 0.3 a width error of 0.02 decade therefore means an error of about 0.06 in σ. In that range it is safer to quote an upper limit for the fluctuation.

Sweep far enough to include both half-height points. Where the tails are covered too, compare D from the area with D from the height. Agreement does not prove the model: for the sloping D of the next section the area gives D 10% high and the height 9% high.

**When D varies with energy**

Suppose D rises towards the conduction band as exp(E/E₀), and let a = kT/E₀ < 1. In a patch with deviation v the Fermi level lies higher in the gap by vkT, so the density gains a factor e^(av). Completing the square gives

e^(av) N(v; 0, σ²) = e^(a²σ²/2) N(v; aσ², σ²),

and the mean moves up by aσ². Within a patch, e^((E−E_F)/kT) = (1 − f)/f, so f acquires the weight f^(−a)(1 − f)^a. Its moments are

∫₀¹ f^(r−a)(1 − f)^a df = B(1 − a + r, 1 + a).

The logarithmic derivative at r = 0 is the mean of ln f, namely ψ(1 − a) − ψ(2), with ψ the digamma function. The mean of the spectrum becomes

aσ² + ψ(2) − ψ(1 − a),

which returns to 1 for a = 0. For E₀ = 0.10 eV, a = 0.172 and the mean is 1.848; the explicit sum confirmed the formula. The shift of 0.848 looks like a capture time shorter by the factor e^(−0.848) = 0.43. The peak inversion gives 17.95 μs, a factor of 0.46, since the peak is not the mean. D comes out 9% high and s 5% high. A slope also changes the width with no fluctuation at all: for σ = 0 it is 1.57 decades at a = 0.172 and 1.37 decades at a = −0.172, so a small apparent σ may come from the slope alone.

Energy broadening of this D(E) by the same Gaussian would give the factor e^(a²σ²/2) and no shift, so again it cannot stand in for the fluctuation.

**The model beside a real device**

The parameters are rough. A trap density of some 10¹¹ to 10¹² cm⁻² eV⁻¹ is plausible for a well-passivated germanium interface, and poorer ones lie higher. The slope of D is the largest disturbance of τ among the cases computed here: it halves the time. The others, each with the remaining inputs held fixed, are these.

- Separate ac potentials. Each patch really sits behind its own part of the insulator. Including this gives τ = 42.8 μs, 11% high, with D and s within 1%. With C_ox a thousand times larger the spectrum agreed with the shared-potential form within 1% at every frequency. After the insulator is removed the capacitance is 1/⟨1/(C_ox + C_patch)⟩ − C_ox, so the shared form needs the patch-to-patch spread of the capacitance to be small against C_ox plus the mean patch capacitance. Here qD is 80, the depletion capacitance 89 and C_ox 885 nF/cm². About 7 points of the 11% come from the traps and the rest from the variation of the depletion capacitance with v; a depletion capacitance equal in all patches would not add to the error. Adding a series resistance of 5 mΩ cm² changed each result by less than 1%.

- Border traps. Traps at depth z inside the insulator are reached by tunnelling, and their time grows as e^(z/λ). Their sum is qN_bλ times the area of F above x, which tends to a plateau (π/2)qN_bλ at low frequency. For N_b = 10¹⁸ cm⁻³ eV⁻¹ and λ = 0.126 nm (a 2 eV barrier and 0.3 electron masses), the plateau is 3.2 nF/cm². The inversion then gives D 14%, τ 16% and s 10% high. The error grows quickly: with four times more border traps D comes out nearly doubled, and with five times more the lower half-height point is no longer inside the sweep and the method fails.

- Holes. At 200 K the surface hole-to-electron ratio is 3 × 10⁻⁵, and 0.03 in patches two deviations deeper in depletion. At 300 K, with the same doping and bending, it is 0.8 at the mean. These ratios use an intrinsic density from rough masses; the measured one, about 2.3 × 10¹³ cm⁻³ at 300 K, gives 5 × 10⁻⁵, 0.05 and 1.3. For comparable capture coefficients the electron-only model then fails, which is why this small-gap semiconductor is treated cold.

The cross-section 1/(τ v_th n_s), with v_th the thermal speed, needs further inputs. Using the valley density-of-states mass instead of the mass that reproduces the mean square speed raises it from 1.00 to 1.36 × 10⁻¹⁵ cm². An error of 10 mV in the mean bending changes it by the factor e^(10/17.235) = 1.8. The width of the peak cannot reveal such an error, because it measures the spread of the potential and not its mean. The remaining values are in the numerical output.

Values computed for the example and the checks

```
Shape table: sigma, omega_p*tau, height h, width (decades)
  0  1.980  0.4024  1.457
  1  2.222  0.3259  1.879
  2  2.426  0.2370  2.661
  3  2.535  0.1797  3.545
  4  2.596  0.1428  4.477
Temperature 200 K, kT = 17.235 meV
Donors 1.0e+16 cm-3, mean band bending 0.16 eV
Al2O3 thickness 8 nm, C_ox = 0.885 uF/cm2
Thermal speed 2.787e+07 cm/s
Surface electron density 9.293e+11 cm-3
Input D = 5.00e+11 cm-2 eV-1, q D = 80.11 nF/cm2
Input cross-section 1.0e-15 cm2, tau = 38.61 us
Input fluctuation 30.0 mV, sigma = 1.7407
Sweep 20 Hz to 2.0 MHz, 51 points
Peak height Gp/omega = 20.565 nF/cm2
Peak frequency = 9.831 kHz
Width = 5.6294 in ln(omega) = 2.4448 decades
Table at this width: h = 0.2567, x_p = 0.8690
Recovered D = 5.0002e+11 cm-2 eV-1
Recovered tau = 38.604 us
Recovered sigma = 1.7408, fluctuation 30.002 mV
Ignoring fluctuations: D = 3.190e+11 cm-2 eV-1, tau = 32.06 us
D from area inside the sweep = 4.841e+11 cm-2 eV-1
Scatter for 1% noise: D 0.30 %, tau 3.24 %, sigma 0.63 %
Cross-section with speed mass 0.117 m_e: 1.000e-15 cm2
Cross-section with valley density mass 0.217 m_e: 1.362e-15 cm2
Neglected effects: recovered D (cm-2 eV-1), tau (us), fluctuation (mV)
  separate ac potentials: 5.000e+11, 42.78, 29.87
  same + series resistance: 5.010e+11, 42.76, 29.96
  D rising as exp(E/E0): 5.470e+11, 17.95, 31.58
  border traps added: 5.710e+11, 44.93, 33.05
Series resistance used 5.0 mohm cm2; E0 = 0.10 eV
Slope a = kT/E0 = 0.1723; centroid 1.8480 instead of 1
Border traps 1.0e+18 cm-3 eV-1, decay length 0.1260 nm
Border-trap part at the peak: 7.92 %
200 K: n_i = 5.34e+09 cm-3, holes/electrons at surface 3.30e-05, 2 deviations deeper 3.48e-02
300 K: n_i = 1.85e+13 cm-3, holes/electrons at surface 8.13e-01, 2 deviations deeper 8.44e+01
Depletion width 168.2 nm, capacitance 89.15 nF/cm2
Insulator field from depletion charge 0.0380 MV/cm
Degeneracy ratio donors/N_c = 1.81e-03
```
